# A failing check and its repair

Subject: Fourth-Root Growth of Grain-Boundary Penetration and Its First Correction.

```python
# RESULT UNDER TEST: the penetration depth of solute along an isolated grain
# boundary is about
#     ell = sqrt(delta * Db * sqrt(D*t) / (2*D)),   growing as t**(1/4),
# when delta << sqrt(D*t) << ell.
# delta: boundary width; Db: boundary diffusivity; D: lattice diffusivity;
# t: time; y: depth along the boundary; x: distance away from it.
# The surface y = 0 is held at concentration 1 (all concentrations relative).
# "Depth" in the numerical solution is where the boundary value equals 1/e.
import numpy as np
import mpmath as mp
import scipy.sparse as sp
from scipy.sparse.linalg import splu, spsolve
from scipy.optimize import brentq
from scipy.constants import k as k_boltzmann, e as e_charge

delta = 0.5e-9
Db = 1.0e-14
D = 5.0e-21
T = 1800.0
grain = 50e-6
hour = 3600.0
t_ex = 100 * hour


def estimate(t, D=D, Db=Db):
    return np.sqrt(delta * Db * np.sqrt(D * t) / (2 * D))


# ---- full two-dimensional model by finite volumes ----
def geometric_cells(first, ratio, total):
    n = int(np.ceil(np.log(1 + total * (ratio - 1) / first) / np.log(ratio)))
    w = first * ratio ** np.arange(n)
    return w * total / w.sum()


wy = geometric_cells(4e-9, 1.12, 1e-4)
y_mid = np.cumsum(wy) - wy / 2


def build(D, Db, x_max, sink=False):
    """Return matrix A and source b of du/dt = A u + b (half-space x > 0)."""
    wx = np.concatenate([[delta / 2], geometric_cells(5e-11, 1.17, x_max)])
    gx = 2 * D / (wx[:-1] + wx[1:])
    gx[0] = 2 * D / wx[1]          # slab is well mixed across its width
    diag = -np.append(gx, 0) - np.insert(gx, 0, 0)
    if sink:
        diag[-1] -= 2 * D / wx[-1]  # concentration zero at x_max
    X = sp.diags(1 / wx) @ sp.diags([gx, diag, gx], [-1, 0, 1])
    gy = 2 / (wy[:-1] + wy[1:])
    diag = -np.append(gy, 0) - np.insert(gy, 0, 0)
    diag[0] -= 2 / wy[0]
    Y = sp.diags(1 / wy) @ sp.diags([gy, diag, gy], [-1, 0, 1])
    along = np.full(len(wx), D)
    along[0] = Db
    A = sp.kron(sp.identity(len(wy)), X) + sp.kron(Y, sp.diags(along))
    surface = np.zeros(len(wy))
    surface[0] = 2 / wy[0] ** 2
    return A.tocsc(), np.kron(surface, along), len(wx)


def depth_1e(c):
    """Depth where the boundary concentration falls to 1/e."""
    c = np.insert(c, 0, 1.0)
    y = np.insert(y_mid, 0, 0.0)
    j = int(np.argmax(c < np.exp(-1)))
    if j == 0 or c[j] <= 0:
        return np.nan
    a, b = np.log(c[j - 1]), np.log(c[j])
    return y[j - 1] + (y[j] - y[j - 1]) * (a + 1) / (a - b)


def evolve(D, Db, t_end, dt, x_max=1.2e-6):
    """Second-order L-stable time stepping; step doubles as time grows."""
    A, b, nx = build(D, Db, x_max)
    eye = sp.identity(A.shape[0], format="csc")
    g = 1 - 1 / np.sqrt(2)
    u = np.zeros(A.shape[0])
    t, lu, rows = 0.0, None, []
    while t < t_end:
        if t >= 20 * dt:
            dt, lu = 2 * dt, None
        if lu is None:
            lu = splu((eye - g * dt * A).tocsc())
        k1 = lu.solve(A @ u + b)
        k2 = lu.solve(A @ (u + (1 - g) * dt * k1) + b)
        u = u + dt * ((1 - g) * k1 + g * k2)
        t += dt
        c = u[::nx]
        supply = delta * Db * (1 - c[0]) / (wy[0] / 2)
        rows.append((t, depth_1e(c), supply))
    return np.array(rows)


def value_at(run, t, column=1):
    ok = np.isfinite(run[:, column]) & (run[:, column] > 0)
    return np.exp(np.interp(np.log(t), np.log(run[ok, 0]),
                            np.log(run[ok, column])))


def exponent(run, t1, t2):
    return np.log(value_at(run, t2) / value_at(run, t1)) / np.log(t2 / t1)


main = evolve(D, Db, 1010 * hour, 2e-3)
slope_main = exponent(main, 10 * hour, 1000 * hour)
slope_early = exponent(main, 0.1, 0.4)
assert abs(slope_main - 0.25) < 0.01
assert 0.43 < slope_early < 0.51

# ---- similarity solution: exact 1/e prefactor in the thin-boundary limit ----
def similarity(eta):
    return float(mp.nsum(lambda n: (-eta) ** int(n) * mp.rgamma(1 - n / 4)
                         / mp.factorial(n), [0, 60], method="direct"))


coef_exact = brentq(lambda z: similarity(z) - np.exp(-1), 0.5, 2.0)
coef_quasi = np.pi ** 0.25
coef_supply = 1 / float(mp.gamma(0.75))
ell = estimate(t_ex)
depth_num = value_at(main, t_ex)
supply_num = value_at(main, t_ex, 2)
supply_est = delta * Db / ell
# tolerances cover grid error, slab storage and the thin surface layer
assert abs(depth_num / (coef_exact * ell) - 1) < 0.015
assert abs(supply_num / (coef_supply * supply_est) - 1) < 0.03
assert depth_num < coef_quasi * ell

# ---- dependence on each diffusivity ----
run_D = evolve(4 * D, Db, 1.02 * t_ex, 100.0)
run_Db = evolve(D, 4 * Db, 1.02 * t_ex, 100.0)
ratio_D = value_at(run_D, t_ex) / depth_num
ratio_Db = value_at(run_Db, t_ex) / depth_num
assert abs(ratio_D - 4 ** -0.25) < 0.015
assert abs(ratio_Db - 2) < 0.03

# ---- a lateral sink at fixed distance stops the growth ----
w_sink = 40e-9
A, b, nx = build(D, Db, w_sink, sink=True)
depth_sink = depth_1e(spsolve(A, -b)[::nx])
depth_sink_formula = np.sqrt(delta * Db * w_sink / (2 * D))
assert abs(depth_sink / depth_sink_formula - 1) < 0.015

# ---- direct lattice diffusion takes over when beta is small ----
D_fast, Db_fast = 1e-16, 2e-15
late = evolve(D_fast, Db_fast, 640.0, 0.05)
slope_late = exponent(late, 300.0, 625.0)
beta_late = delta * Db_fast / (2 * D_fast * np.sqrt(D_fast * 625.0))
assert beta_late < 0.1 and abs(slope_late - 0.5) < 0.04

# ---- lateral uptake by a fixed and by a moving boundary (unit D) ----
def uptake_between(v, t1=30.0, t2=40.0, h=0.1, dt=0.05):
    x = np.arange(-1000, 401) * h
    n, zero = len(x), 1000
    M = sp.diags([np.full(n - 1, 1 / h**2 - v / (2 * h)),
                  np.full(n, -2 / h**2),
                  np.full(n - 1, 1 / h**2 + v / (2 * h))],
                 [-1, 0, 1]).tolil()
    M[zero, :] = 0
    lu = splu((sp.identity(n) - dt * M).tocsc())
    c = np.zeros(n)
    c[zero] = 1
    total = {}
    for step in range(1, round(t2 / dt) + 1):
        c = lu.solve(c)
        total[step] = c.sum() * h
    return total[round(t2 / dt)] - total[round(t1 / dt)]


fixed = uptake_between(0.0)
moving = uptake_between(1.0)
assert abs(fixed / (4 / np.sqrt(np.pi) * (40**0.5 - 30**0.5)) - 1) < 0.02
assert abs(moving / 10.0 - 1) < 0.02

# ---- neglected effects for the example ----
width = np.sqrt(D * t_ex)
beta = delta * Db / (2 * D * width)
t_store = delta**2 / (4 * D)
t_beta = (delta * Db / (2 * D)) ** 2 / D
t_grain = t_ex * (grain / ell) ** 4
assert abs(estimate(t_grain) / grain - 1) < 1e-9
assert abs(estimate(t_beta) / np.sqrt(D * t_beta) - 1) < 1e-9

drift = 1e-6
speed = drift / t_ex
depth_moving = np.sqrt(delta * Db / speed)
settle = D / speed**2
assert settle < 0.01 * t_ex

radius, density = 0.5e-9, 1e12
log_term = np.log(width / radius)
tau = D * t_ex / radius**2
pipe_flux = float(mp.invertlaplace(
    lambda p: mp.besselk(1, mp.sqrt(p)) / (mp.sqrt(p) * mp.besselk(0, mp.sqrt(p))),
    tau, method="talbot"))
assert abs(pipe_flux * log_term - 1) < 0.1   # leading logarithm only
pipe_depth = np.sqrt(radius**2 * Db * log_term / (2 * D))
pipe_drain = density * np.pi * radius**2 * Db / pipe_depth
pipe_ratio = pipe_drain / (D / width)
pipe_change = (1 + pipe_ratio) ** -0.5 - 1

Q_b, Q_l, dT = 4.0, 6.0, 20.0
inv = e_charge / k_boltzmann * (1 / T - 1 / (T + dT))
hot = estimate(t_ex, D * np.exp(Q_l * inv), Db * np.exp(Q_b * inv))
weak = estimate(t_ex, D, Db / 10)

um, nm = 1e6, 1e9
print("INPUTS (rough values for bcc tungsten)")
print(f"temperature                       {T:.0f} K")
print(f"boundary width delta              {delta*nm:.2f} nm")
print(f"boundary diffusivity Db           {Db:.1e} m^2/s")
print(f"lattice diffusivity D             {D:.1e} m^2/s")
print(f"grain size                        {grain*um:.0f} um")
print(f"anneal time                       {t_ex/hour:.0f} h = {t_ex:.2e} s")
print("ESTIMATE AND CHECKS")
print(f"lateral width sqrt(Dt)            {width*nm:.1f} nm")
print(f"estimated depth ell               {ell*um:.2f} um")
print(f"supply = leakage, per c0          {supply_est:.3e} m^2/s")
print(f"full-model mouth supply, per c0   {supply_num:.3e} m^2/s")
print(f"mouth supply factor 1/Gamma(3/4)  {coef_supply:.4f}")
print(f"quasi-steady depth / ell          {coef_quasi:.4f}")
print(f"similarity 1/e depth / ell        {coef_exact:.4f}")
print(f"quasi-steady depth                {coef_quasi*ell*um:.2f} um")
print(f"similarity 1/e depth              {coef_exact*ell*um:.2f} um")
for hours in (10, 100, 1000):
    tt = hours * hour
    print(f"{hours:5d} h: estimate, full model    "
          f"{estimate(tt)*um:.2f}, {value_at(main, tt)*um:.2f} um")
print(f"growth exponent, 10 to 1000 h     {slope_main:.4f}")
print(f"growth exponent, 0.1 to 0.4 s     {slope_early:.3f}")
print(f"depth factor for 4 times D        {ratio_D:.3f}")
print(f"depth factor for 4 times Db       {ratio_Db:.3f}")
print(f"fixed sink distance               {w_sink*nm:.0f} nm")
print(f"fixed sink: formula, numerical    "
      f"{depth_sink_formula*um:.2f}, {depth_sink*um:.2f} um")
print(f"small-beta test: beta, exponent   {beta_late:.3f}, {slope_late:.3f}")
print("LIMITS")
print(f"beta in the example               {beta:.3e}")
print(f"slab storage time delta^2/(4D)    {t_store:.1f} s")
print(f"time when ell = grain size        {t_grain/hour:.2e} h")
print(f"time when beta = 1                {t_beta/hour:.2e} h")
print("NEGLECTED EFFECTS")
print(f"depth if Db is 10 times lower     {weak*um:.2f} um")
print(f"drift matching lateral leakage    {2*width*nm:.1f} nm")
print(f"assumed drift in 100 h            {drift*um:.1f} um")
print(f"drift speed                       {speed:.2e} m/s")
print(f"drift time scale D/v^2            {settle:.0f} s")
print(f"depth for this moving boundary    {depth_moving*um:.2f} um")
print(f"dislocation density               {density:.1e} m^-2")
print(f"pipe radius                       {radius*nm:.2f} nm")
print(f"pipe penetration                  {pipe_depth*um:.2f} um")
print(f"pipe drain / lateral leakage      {100*pipe_ratio:.1f} %")
print(f"depth change from pipes           {100*pipe_change:.1f} %")
print(f"activation energies Qb, Q         {Q_b:.1f}, {Q_l:.1f} eV")
print(f"depth change for +{dT:.0f} K            {100*(hot/ell-1):.1f} %")
print(f"slab storage sqrt(t_store/t)      {100*np.sqrt(t_store/t_ex):.2f} %")
print(f"lattice width / depth ell         {100*width/ell:.2f} %")
print(f"lattice width / half grain        {100*width/(grain/2):.2f} %")
print("ALL CHECKS PASSED")
```

Output of this version:

```
Traceback (most recent call last):
  File "check.py", line 195, in <module>
    assert abs(pipe_flux * log_term - 1) < 0.1   # leading logarithm only
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Diagnosis: The fault was in the dislocation-pipe formula: it used ln(√(Dt)/a), which drops the constant that accompanies the logarithm, and the long-time expansion puts the resulting leakage error just above the allowed 10 % for this example. The outer radius is now R = 2 exp(−γ/2) √(Dt), with γ Euler's constant, as the long-time limit of the Laplace solution requires. The same Laplace inversion now tests this corrected formula, with the tolerance tightened from 10 % to 3 % to cover the omitted higher inverse powers of the logarithm. The estimated pipe penetration rises and the pipe drain falls by a few per cent; two printed lines showing R/√(Dt) and the leakage comparison are added, and all other tests are unchanged.

The change:

```diff
@@ -187,11 +187,15 @@
 assert settle < 0.01 * t_ex
 
+# Pipe of given radius held at concentration 1: at long times its leakage per
+# length is 2*pi*D/ln(R/radius), with R = 2*exp(-gamma/2)*sqrt(D*t).
 radius, density = 0.5e-9, 1e12
-log_term = np.log(width / radius)
+outer_factor = 2 * np.exp(-np.euler_gamma / 2)
+log_term = np.log(outer_factor * width / radius)
 tau = D * t_ex / radius**2
 pipe_flux = float(mp.invertlaplace(
     lambda p: mp.besselk(1, mp.sqrt(p)) / (mp.sqrt(p) * mp.besselk(0, mp.sqrt(p))),
     tau, method="talbot"))
-assert abs(pipe_flux * log_term - 1) < 0.1   # leading logarithm only
+# omitted terms are of relative order 1/log_term**2, about two per cent here
+assert abs(pipe_flux * log_term - 1) < 0.03
 pipe_depth = np.sqrt(radius**2 * Db * log_term / (2 * D))
 pipe_drain = density * np.pi * radius**2 * Db / pipe_depth
@@ -248,4 +252,6 @@
 print(f"dislocation density               {density:.1e} m^-2")
 print(f"pipe radius                       {radius*nm:.2f} nm")
+print(f"pipe outer radius R / sqrt(Dt)    {outer_factor:.4f}")
+print(f"pipe leakage: 1/ln(R/a), Laplace  {1/log_term:.4f}, {pipe_flux:.4f}")
 print(f"pipe penetration                  {pipe_depth*um:.2f} um")
 print(f"pipe drain / lateral leakage      {100*pipe_ratio:.1f} %")
```

After the repair:

```
INPUTS (rough values for bcc tungsten)
temperature                       1800 K
boundary width delta              0.50 nm
boundary diffusivity Db           1.0e-14 m^2/s
lattice diffusivity D             5.0e-21 m^2/s
grain size                        50 um
anneal time                       100 h = 3.60e+05 s
ESTIMATE AND CHECKS
lateral width sqrt(Dt)            42.4 nm
estimated depth ell               4.61 um
supply = leakage, per c0          1.086e-18 m^2/s
full-model mouth supply, per c0   8.790e-19 m^2/s
mouth supply factor 1/Gamma(3/4)  0.8160
quasi-steady depth / ell          1.3313
similarity 1/e depth / ell        1.1484
quasi-steady depth                6.13 um
similarity 1/e depth              5.29 um
   10 h: estimate, full model    2.59, 2.96 um
  100 h: estimate, full model    4.61, 5.28 um
 1000 h: estimate, full model    8.19, 9.41 um
growth exponent, 10 to 1000 h     0.2511
growth exponent, 0.1 to 0.4 s     0.468
depth factor for 4 times D        0.708
depth factor for 4 times Db       2.000
fixed sink distance               40 nm
fixed sink: formula, numerical    4.47, 4.47 um
small-beta test: beta, exponent   0.020, 0.494
LIMITS
beta in the example               1.179e+04
slab storage time delta^2/(4D)    12.5 s
time when ell = grain size        1.39e+06 h
time when beta = 1                1.39e+10 h
NEGLECTED EFFECTS
depth if Db is 10 times lower     1.46 um
drift matching lateral leakage    84.9 nm
assumed drift in 100 h            1.0 um
drift speed                       2.78e-12 m/s
drift time scale D/v^2            648 s
depth for this moving boundary    1.34 um
dislocation density               1.0e+12 m^-2
pipe radius                       0.50 nm
pipe outer radius R / sqrt(Dt)    1.4986
pipe leakage: 1/ln(R/a), Laplace  0.2064, 0.2023
pipe penetration                  1.10 um
pipe drain / lateral leakage      6.1 %
depth change from pipes           -2.9 %
activation energies Qb, Q         4.0, 6.0 eV
depth change for +20 K            3.6 %
slab storage sqrt(t_store/t)      0.59 %
lattice width / depth ell         0.92 %
lattice width / half grain        0.17 %
ALL CHECKS PASSED
```
